# Zerbst relation for the pulsed MOS capacitor: limits and scaling

**Problem.** A MOS capacitor on Czochralski p-type silicon has acceptor density $N=$ 10¹⁵ cm⁻³ and generation lifetime $\tau_g=$ 10⁻⁴ s at 300 K. At $t=0$ the gate is stepped from flat band to a constant voltage $V=$ 5 V above flat band. The oxide is 50 nm thick. Derive the Zerbst relation, find its dimensionless form, and study its limits.

**Data and conventions.** Capacitances are per unit area. The silicon permittivity is $\varepsilon_s=$ 11.7 $\varepsilon_0$ (compiled value, 300 K, Ioffe Institute). Assumed model parameters are the intrinsic density $n_i=$ 10¹⁰ cm⁻³, the relative oxide permittivity 3.9, and the width-independent generation velocity $s_{\rm eff}=$ 0.1 cm/s, with 10 cm/s as a second case. The numerical results below belong to this model.

**Premises.** Doping is uniform, the depletion approximation holds, and oxide and interface-trap charge stay constant. The inversion layer is a thin sheet that does not follow the measuring signal. Electrons are generated at the rate $n_i(W-W_f)/\tau_g+n_is_{\rm eff}$ per unit area, where $W$ is the depletion width and $W_f$ its final value. The final band bending is $\psi_f=2(k_BT/q)\ln(N/n_i)$, so $W_f=\sqrt{2\varepsilon_s\psi_f/(qN)}$.

## 1. Derivation (5 marks)

Let $Q_n$ be the magnitude of the inversion charge per unit area. The gate voltage divides between oxide and silicon:

$$V=\frac{Q_n+qNW}{C_{ox}}+\frac{qNW^2}{2\varepsilon_s},\qquad \frac1C=\frac1{C_{ox}}+\frac{W}{\varepsilon_s}.$$

At constant $V$, differentiation gives

$$\frac{dQ_n}{dt}=-qN\frac{C_{ox}}{C}\frac{dW}{dt}=-\frac{qN\varepsilon_s}{2C_{ox}}\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2 .$$

Set this equal to $q$ times the generation rate and use $W-W_f=(\varepsilon_s/C_f)(C_f/C-1)$, where $C_f$ is the capacitance at $W_f$:

$$\boxed{-\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2=\frac{2n_iC_{ox}}{N\tau_gC_f}\left(\frac{C_f}{C}-1\right)+\frac{2n_iC_{ox}s_{\rm eff}}{\varepsilon_sN}}$$

Plotted against $C_f/C-1$, the left side is a line of slope $m$ and intercept $b$, with

$$\tau_g=\frac{2n_iC_{ox}}{NC_fm},\qquad s_{\rm eff}=\frac{\varepsilon_sNb}{2n_iC_{ox}}.$$

For $s_{\rm eff}=$ 0.1 cm/s, $m=$ 1.37 s⁻¹ and $b=$ 0.133 s⁻¹.

## 2. Dimensional analysis (4 marks)

The relation contains one time, $T_0=N\tau_g/n_i$, and four lengths: $W$, $W_f$, $s_{\rm eff}\tau_g$ and $a=\varepsilon_s/C_{ox}$. Define

$$u=\frac{C_{ox}}{C}=1+\frac Wa,\quad u_f=1+\frac{W_f}{a},\quad \sigma=\frac{s_{\rm eff}\tau_g}{a},\quad \theta=\frac{t}{T_0}.$$

Then

$$-u\frac{du}{d\theta}=u-u_f+\sigma .$$

At fixed lengths every time scales as $N/n_i$. With $Q_n=0$ at the start, the voltage equation gives

$$u_0=\sqrt{1+V/V_a},\qquad V_a=\frac{qNa^2}{2\varepsilon_s}.$$

Let $\Delta=u_0-u_f>0$. Separation of variables gives the time to reach $C_f$:

$$\theta_f=\int_{u_f}^{u_0}\frac{u\,du}{u-u_f+\sigma}=\Delta+(u_f-\sigma)\ln\left(1+\frac{\Delta}{\sigma}\right).$$

For $\sigma>0$ the rate at $u_f$ is still $-\sigma/u_f$, so the constant-$s_{\rm eff}$ model has no steady state there. The integration therefore ends at $u_f$.

| Quantity | Value |
|---|---|
| $T_0$ | 10.0 s |
| $a$ | 150 nm |
| $W_f$ | 877 nm |
| initial width $W_0$ | 2400 nm |
| $u_f$ | 6.85 |
| $\Delta$ | 10.1 |
| $\sigma$ at 0.1 cm/s | 0.667 |
| $\sigma$ at 10 cm/s | 66.7 |

## 3. Width-independent generation and lifetime (4 marks)

**Small $\sigma/\Delta$.** Expanding the logarithm gives

$$\theta_f\simeq\Delta+u_f\ln\frac{\Delta}{\sigma}-\sigma\ln\frac{\Delta}{\sigma}+\frac{u_f\sigma}{\Delta}.$$

The first two terms are the leading form. The time diverges logarithmically as $s_{\rm eff}\to0$.

**Large $\sigma/\Delta$.** Expanding the integrand in $1/\sigma$ gives

$$\theta_f\simeq\frac{u_0^2-u_f^2}{2\sigma}-\frac{1}{\sigma^2}\left(\frac{u_f\Delta^2}{2}+\frac{\Delta^3}{3}\right).$$

The leading time is $t_f=Na(u_0^2-u_f^2)/(2n_is_{\rm eff})$. It does not contain $\tau_g$, so the duration then carries no lifetime information at leading order.

| $s_{\rm eff}$ (cm/s) | Full $t_f$ (s) | Leading form (s) | With correction (s) |
|---|---|---|---|
| 0.1 | 273 | 288 | 274 |
| 10 | 16.7 | 18.1 | 16.5 |

**Crossover.** The two generation terms are equal at the start when $\sigma=\Delta$, that is, $s_{\rm eff}\tau_g=W_0-W_f$. At the given lifetime this is $s_{\rm eff}=$ 1.52 cm/s. At $s_{\rm eff}=$ 0.1 cm/s it is $\tau_g=$ 0.00152 s.

If $\sigma<\Delta$, the terms become equal during the transient, at $u=u_f+\sigma$. For $s_{\rm eff}=$ 0.1 cm/s this happens at $t=$ 224 s. On the Zerbst plot the point lies at $C_f/C-1=\sigma/u_f=$ 0.0973.

## 4. Pulse amplitude (2 marks)

Deep depletion beyond $W_f$ requires $V>V_a(u_f^2-1)=$ 0.799 V. At fixed $\sigma$ and $u_f$:

- For $\Delta\ll\sigma$ and $\Delta\ll u_f$, $\theta_f\simeq u_f\Delta/\sigma+(\sigma-u_f)\Delta^2/(2\sigma^2)$.
- For $\Delta\gg\sigma$, $\theta_f\simeq\Delta+(u_f-\sigma)[\ln(\Delta/\sigma)+\sigma/\Delta]$.

As $V\to\infty$ the leading term grows as $\sqrt{V/V_a}$. The crossover $\Delta=\sigma$ lies at $V=V_a[(u_f+\sigma)^2-1]=$ 0.965 V for $s_{\rm eff}=$ 0.1 cm/s. The given pulse is on the large side.

## 5. Oxide thickness and doping (3 marks)

**Oxide.** Hold $W_0$ and $W_f$ fixed and write $\ell=s_{\rm eff}\tau_g$, $D=W_0-W_f$ and $L=\ln(1+D/\ell)$. The result for $\theta_f$ becomes

$$t_f=T_0L\left(1+\frac{a_\times}{a}\right),\qquad a_\times=W_f-\ell+\frac DL .$$

For a thick oxide, $a\gg a_\times$, the time tends to $T_0L$ with relative correction $a_\times/a$. For a thin oxide, $a\ll a_\times$, it tends to $T_0La_\times/a$ with relative correction $a/a_\times$. At $s_{\rm eff}=$ 0.1 cm/s the crossover thickness is 441 nm, so the given oxide is on the thin side.

**Doping.** Hold $\psi_f$ at its present value. The slope is

$$m=\frac{2n_i}{N\tau_g}\left[1+\left(\frac{N_\times}{N}\right)^{1/2}\right],\qquad N_\times=\frac{2\varepsilon_s\psi_f}{qa^2}.$$

For $N\ll N_\times$, $m\propto N^{-3/2}$ with relative correction $(N/N_\times)^{1/2}$. For $N\gg N_\times$, $m\propto N^{-1}$ with relative correction $(N_\times/N)^{1/2}$. Here $N_\times=$ 3.42 × 10¹⁶ cm⁻³, which puts the sample on the low-doping side.

## 6. Early and late times for $s_{\rm eff}=0$ (2 marks)

With $\delta=u-u_f$, integration gives $\theta=\Delta-\delta+u_f\ln(\Delta/\delta)$.

- **Early, $\Delta-\theta\gg u_f$:** $\delta\simeq\Delta-\theta+u_f\ln[\Delta/(\Delta-\theta)]$, a linear fall with a logarithmic correction.
- **Late, $\delta\ll u_f$:** $\delta\simeq E(1-E/u_f)$ with $E=\Delta e^{(\Delta-\theta)/u_f}$, an exponential decay with time constant $T_0u_f=$ 68.5 s.

The crossover $\delta=u_f$ occurs at $t=T_0[\Delta-u_f+u_f\ln(\Delta/u_f)]=$ 59.7 s.